\section*{Layer-doubling decimation for surface Green functions and its iteration count}

\section{Result}

A half-crystal is divided into layers $n=0,1,2,\dots$, thick enough that only neighbouring layers couple. The Hamiltonian $H$ is Hermitian and one-particle, and the orbitals are orthonormal. The surface layer has block $h_s$, every other layer has block $h$, and $H_{n,n+1}=V$, $H_{n+1,n}=V^\dagger$. Put $z=E+i\eta$ with broadening $\eta>0$ and define $G$ by $(z-H)G=1$. Start from
\[
\varepsilon^s_0=h_s,\quad \varepsilon_0=h,\quad \alpha_0=V,\quad \beta_0=V^\dagger ,
\]
and iterate, with $g_i=(z-\varepsilon_i)^{-1}$,
\begin{align}
\varepsilon^s_{i+1}&=\varepsilon^s_i+\alpha_i g_i\beta_i, &
\varepsilon_{i+1}&=\varepsilon_i+\alpha_i g_i\beta_i+\beta_i g_i\alpha_i,\nonumber\\
\alpha_{i+1}&=\alpha_i g_i\alpha_i, &
\beta_{i+1}&=\beta_i g_i\beta_i. \label{rec}
\end{align}
This is the Lopez Sancho scheme. The matrix $G^{(N)}=(z-\varepsilon^s_i)^{-1}$ is the surface Green function of a slab of $N=2^i$ layers, and it tends to $G_{00}$ of the half-crystal.

The number of doublings needed for a fixed relative accuracy $\delta$ depends on where $E$ lies. As $\eta\to0$ it grows as $\log_2(1/\eta)$ inside a band with nonzero velocity. At a quadratic band edge with no other channel open it grows about half as fast, and it then saturates provided $G_{00}$ stays finite at the edge. It does not saturate when a resonance sits exactly at threshold, as in the chain below with $h_s$ changed to $t$, where $G_{00}=1/(z-t-t\lambda)$ diverges at $E=2t$ as $\eta\to0$. In a gap, with the error measured in the norm of the block $G_{00}$ (a single element that vanishes as $\eta\to0$ can need more), it stays bounded, except at the energy of a state bound to either end of the slab (the true surface or the cut after layer $N-1$), where it grows as $\log_2\ln(1/\eta)$. The band and edge laws are derived below for a one-orbital chain, and the surface-state law for a dimerized chain.

\section{Derivation of the recursion}

Column 0 of $(z-H)G=1$ reads
\begin{align*}
(z-h_s)G_{00}&=1+VG_{10},\\
(z-h)G_{n0}&=V^\dagger G_{n-1,0}+VG_{n+1,0}\qquad(n\ge1).
\end{align*}
Suppose that after $i$ steps the layers $0,N,2N,\dots$ remain, and write $X_m=G_{mN,0}$, with
\begin{align}
(z-\varepsilon^s_i)X_0&=1+\alpha_iX_1,\label{surf}\\
(z-\varepsilon_i)X_m&=\beta_iX_{m-1}+\alpha_iX_{m+1}.\label{bulk}
\end{align}
For $i=0$ these are the original equations. For odd $m$, (\ref{bulk}) gives $X_m=g_i(\beta_iX_{m-1}+\alpha_iX_{m+1})$. Insert this into (\ref{surf}) and into (\ref{bulk}) for even $m$:
\begin{align*}
(z-\varepsilon^s_i)X_0&=1+\alpha_ig_i\beta_iX_0+\alpha_ig_i\alpha_iX_2,\\
(z-\varepsilon_i)X_m&=\beta_ig_i(\beta_iX_{m-2}+\alpha_iX_m)
+\alpha_ig_i(\beta_iX_m+\alpha_iX_{m+2}).
\end{align*}
Moving the terms in $X_0$ and $X_m$ to the left restores the form of (\ref{surf}) and (\ref{bulk}) with spacing $2N$ and the coefficients (\ref{rec}).

Removing layer $N$ and all deeper layers sets $X_1=0$ in (\ref{surf}). What remains is the slab $0,\dots,N-1$, so its surface Green function is $(z-\varepsilon^s_i)^{-1}$.

\subsection{Every inverse exists}

Let $P$ be the resolvent of the isolated segment of layers $1,\dots,N-1$. Eliminating this segment in one go must give the same coefficients as eliminating it by halves, so for $N\ge2$
\begin{equation}
\varepsilon_i=h+VP_{11}V^\dagger+V^\dagger P_{N-1,N-1}V,\qquad
\alpha_i=VP_{1,N-1}V,\qquad \beta_i=V^\dagger P_{N-1,1}V^\dagger. \label{seg}
\end{equation}
Write $\mathrm{Im}\,A=(A-A^\dagger)/2i$. From
\[
P-P^\dagger=P^\dagger\big[(P^\dagger)^{-1}-P^{-1}\big]P=P^\dagger(z^*-z)P
\]
follows $\mathrm{Im}\,P=-\eta P^\dagger P\le0$. Both self-energies in $\varepsilon_i$ have the form $C^\dagger PC$, so $\mathrm{Im}(z-\varepsilon_i)\ge\eta$. Therefore $z-\varepsilon_i$ is invertible and $\|g_i\|\le1/\eta$. Since $P^\dagger\ne P$, $\beta_i$ is in general not $\alpha_i^\dagger$, and both must be stored. For real $h$ and $V$, however, $P$ is symmetric and $\beta_i$ is the transpose of $\alpha_i$, so one of them suffices.

\section{Convergence and complex bands}

Multiply (\ref{surf}) by $(z-\varepsilon^s_i)^{-1}$:
\begin{equation}
G_{00}-G^{(N)}=G^{(N)}\alpha_iG_{N0}. \label{err}
\end{equation}
Let $F$ be the surface Green function of a half-crystal with $h_s=h$. The layers beyond $n$ form such a half-crystal, driven by layer $n$, so $G_{n+1,0}=TG_{n0}$ with $T=FV^\dagger$. Hence $G_{n0}=T^nG_{00}$ and $G_{00}=(z-h_s-VT)^{-1}$. The layer equations require $(z-h)T=V^\dagger+VT^2$. Acting on an eigenvector, $Tu=\lambda u$, this becomes the complex-band equation
\[
[\lambda^2V-\lambda(z-h)+V^\dagger]u=0 .
\]
The resolvent of $H$ is bounded by $1/\eta$, so $\sum_n\|T^nG_{00}x\|^2\le\|x\|^2/\eta^2$ for every $x$. Moreover $G_{00}$ is invertible, being the inverse just given. Hence $T^ny$ is square summable for every $y$, and every eigenvalue of $T$ has $|\lambda|<1$. In (\ref{err}), $\|G^{(N)}\|\le1/\eta$ and, by (\ref{seg}), $\|\alpha_i\|\le\|V\|^2/\eta$, while $G_{N0}\to0$. This proves convergence.

Write $|\lambda|=e^{-\kappa}$. For an open channel with velocity $v=dE/dk>0$ ($k$ in radians per layer, $\hbar=1$), the condition $E(k+i\kappa)=E+i\eta$ gives, to first order,
\begin{equation}
\kappa=\eta/v. \label{kappa}
\end{equation}
The fastest channel decays most slowly. $G_{N0}$ carries the amplitude for crossing $N$ layers into the crystal and $\alpha_i$, by (\ref{seg}), the amplitude for crossing them back, so the error generically falls with the sum of the smallest inward and outward decay constants. For real $h$ and $V$, transposing the complex-band matrix shows that the roots come in pairs $\lambda,1/\lambda$; the two constants are then equal and the error falls as $e^{-2\kappa_{\min}N}$. In a two-orbital model with channel velocities 0.194 and 0.066 hartree per unit $k$ and $\eta=10^{-4}$ hartree, the smallest $\kappa$ is $5.156\times10^{-4}$ per layer. The measured fall of the error gives the same value to the digits shown.

\section{Iteration count for a one-orbital chain}

Take $h=h_s=0$, $V=t>0$ and $z=t(\lambda+\lambda^{-1})$ with $|\lambda|<1$. Then $T=\lambda$ and $G_{00}=1/(z-t\lambda)=\lambda/t$.

For the slab, the solution vanishing at layer $N$ is $\psi_n=c(\lambda^{n-N}-\lambda^{N-n})$. Extended to $n=-1$ it obeys $z\psi_0=t(\psi_{-1}+\psi_1)$, whereas the surface equation is $z\psi_0=1+t\psi_1$. Thus $t\psi_{-1}=1$, and
\begin{equation}
G^{(N)}=\frac{\psi_0}{t\psi_{-1}}=\frac{\lambda}{t}\,\frac{1-\lambda^{2N}}{1-\lambda^{2N+2}},
\qquad
\left|\frac{G^{(N)}}{G_{00}}-1\right|=\left|\frac{\lambda^{2N}(1-\lambda^2)}{1-\lambda^{2N+2}}\right|. \label{chain}
\end{equation}

The couplings also have a closed form. With $S=\lambda^N+\lambda^{-N}$,
\begin{equation}
\alpha_i=t\,\frac{\lambda^{-1}-\lambda}{\lambda^{-N}-\lambda^N},\qquad z-\varepsilon_i=\alpha_iS. \label{alpha}
\end{equation}
This holds for $N=1$. If it holds at level $i$, then $\alpha_{i+1}=\alpha_i^2/(\alpha_iS)=\alpha_i/S$, which is the same expression with $N\to2N$. Also $z-\varepsilon_{i+1}=\alpha_iS-2\alpha_i/S=\alpha_{i+1}(S^2-2)$, and $S^2-2=\lambda^{2N}+\lambda^{-2N}$, as required.

\subsection{Inside the band}

Here $E=2t\cos k$, $|v|=2t\sin k$ and, for small $\eta$, $|1-\lambda^2|\approx2\sin k$. Once $e^{-2\kappa N}\ll1$, the relative error is $2\sin k\,e^{-2\kappa N}$. Setting it to $\delta$ and using (\ref{kappa}),
\begin{equation}
i=\left\lceil\log_2\frac{|v|\ln(2\sin k/\delta)}{2\eta}\right\rceil . \label{count}
\end{equation}
Each halving of $\eta$ costs one doubling, or $\log_2 10=3.32$ doublings per decade.

Let $t=0.1$, $E=0.05$, $\eta=10^{-3}$ hartree and $\delta=10^{-8}$. Then $\cos k=0.25$, $\sin k=0.968$ and $|v|=0.1936$ hartree. The required slab has $0.19365\times19.082/0.002\approx1848$ layers, and $\log_2 1848=10.85$, so 11 doublings suffice:
\begin{center}
\begin{tabular}{rrcc}
$i$ & $N$ & relative error & $|\alpha_i|/t$\\ \hline
6 & 64 & $0.840$ & $1.731$\\
8 & 256 & $0.141$ & $0.487$\\
9 & 512 & $9.7\times10^{-3}$ & $0.138$\\
10 & 1024 & $4.9\times10^{-5}$ & $9.8\times10^{-3}$\\
11 & 2048 & $1.3\times10^{-9}$ & $4.9\times10^{-5}$
\end{tabular}
\end{center}
There is little gain until $N$ is comparable with $1/\kappa=194$ layers; then the error is roughly squared at each step. The surface density of states, $-\mathrm{Im}\,G_{00}/\pi$, is 3.066 per hartree, or 0.1127 per eV, for one spin.

\subsection{At the band edge}

At $E=2t$ put $\lambda=e^{-\mu}$. Then $2\cosh\mu=2+i\eta/t$, so $\mu^2\approx i\eta/t$. This gives $\kappa=\mathrm{Re}\,\mu=\sqrt{\eta/2t}$ and $|1-\lambda^2|\approx2\sqrt{\eta/t}$. While $\eta/t\gg\delta^2$,
\[
i\approx\left\lceil\log_2\frac{\ln(2\sqrt{\eta/t}/\delta)}{2\sqrt{\eta/2t}}\right\rceil .
\]
The denominator gives half the band slope, and the slowly falling logarithm reduces it further.

For $\eta/t\ll\delta^2$ the limit $\lambda\to1$ of (\ref{chain}) applies: the relative error is $1/(N+1)$ and the count saturates near $\log_2(1/\delta)$. With $\delta=10^{-3}$ it is 10 for $\eta=10^{-10}$, $10^{-12}$ and $10^{-14}$ hartree. This accuracy refers to the complex number $G_{00}$. Its imaginary part is of relative size $\sqrt{\eta/2t}$ there, far below $\delta$, so the density of states is not resolved. That requires $\kappa N\gg1$.

\subsection{In a gap}

Outside the band $\lambda$ tends to a real number as $\eta\to0$. At $E=0.25$ hartree, $\lambda+\lambda^{-1}=2.5$ gives $\lambda=1/2$. The error $0.75\times4^{-N}$ reaches $10^{-8}$ at $N=13.1$, so four doublings suffice for every small $\eta$. The counts for $\delta=10^{-8}$ are:
\begin{center}
\begin{tabular}{cccc}
$\eta$ (hartree) & band & edge & gap\\ \hline
$10^{-2}$ & 8 & 6 & 4\\
$10^{-4}$ & 15 & 9 & 4\\
$10^{-6}$ & 21 & 12 & 4\\
$10^{-8}$ & 28 & 15 & 4
\end{tabular}
\end{center}

\subsection{At a surface state}

Let each layer hold orbitals $A$ and $B$ at zero energy, with hopping $v_d$ inside the layer and $w>v_d$ from $B_n$ to $A_{n+1}$. Put $r=v_d/w$. A zero-energy state on the $A$ orbitals obeys $v_da_n+wa_{n+1}=0$, so $a_n=\sqrt{1-r^2}\,(-r)^n$. In a slab of $N$ layers the last $B$ row is violated by $v_d|a_{N-1}|=w\sqrt{1-r^2}\,r^N$. The mirror state on the $B$ orbitals has amplitude $\sqrt{1-r^2}$ there. The two states therefore couple by
\[
\Delta\approx w(1-r^2)r^N
\]
and split to $\pm\Delta$, each with half the weight of the left state. For $\eta$ far below the gap, the surface $A$ element is
\[
G^{(N)}_{AA}\approx\frac{1-r^2}{2}\left(\frac1{z-\Delta}+\frac1{z+\Delta}\right)=\frac{(1-r^2)z}{z^2-\Delta^2},
\]
compared with $(1-r^2)/z$ for the half-crystal. At $z=i\eta$ their ratio is $\eta^2/(\eta^2+\Delta^2)$, so the relative error is $\Delta^2/(\eta^2+\Delta^2)$. It is below $\delta\ll1$ when $\Delta\le\eta\sqrt\delta$, or
\[
N\ge\frac{\ln[w(1-r^2)/(\eta\sqrt\delta)]}{\ln(1/r)} .
\]
Since $i=\log_2N$, the growth is doubly logarithmic. For $v_d=0.05$ and $w=0.1$ hartree, with $\delta=10^{-8}$, lowering $\eta$ from $10^{-3}$ to $10^{-9}$ hartree raises the count from 5 to 6. A state bound only at the cut end of the slab acts similarly: its amplitude on layer 0 is of order $e^{-\kappa N}$, so at its energy it adds a spurious term of order $e^{-2\kappa N}/\eta$ to $G^{(N)}$, and the required $N$ again grows as $\ln(1/\eta)$.

\section{Pseudocode and stopping rule}

A rigorous stopping rule follows from (\ref{bulk}) at $m=1$. Since $X_2=T^NX_1$,
\[
G_{N0}=F_i\beta_iG_{00},\qquad F_i=(z-\varepsilon_i-\alpha_iT^N)^{-1}.
\]
$F_i$ is the layer-$N$ block of the resolvent of the crystal with layer 0 removed, so $\|F_i\|\le1/\eta$. With $\|G^{(N)}\|\le1/\eta$, (\ref{err}) gives
\begin{equation}
\frac{\|G_{00}-G^{(N)}\|}{\|G_{00}\|}\le\frac{\|\alpha_i\|\,\|\beta_i\|}{\eta^2}. \label{stop}
\end{equation}

\begin{verbatim}
input  h, hs, V, E, eta > 0, delta, imax
z = E + i*eta
es = hs; e = h; a = V; b = V^dagger
for i = 0 .. imax:
    if norm(a)*norm(b) <= delta*eta^2:
        return inverse(z - es)
    factorize M = z - e
    x = solve(M, a);  y = solve(M, b)
    es = es + a*y
    e  = e + a*y + b*x
    a  = a*x;  b = b*y
report failure
\end{verbatim}

The Frobenius norm is safe here because it is never smaller than the spectral norm. The rule is cautious. In the example at $i=11$, $|\alpha_i|^2/\eta^2=(4.9\times10^{-6}/10^{-3})^2=2.4\times10^{-5}$, although the error is already $1.3\times10^{-9}$, so the code makes a twelfth doubling. The excess can be larger. For the chain the rule requires $|\alpha_i|\le\eta\sqrt\delta$, which for small $\eta$ is met only when $\kappa N\gg1$. The number of doublings made by the code therefore keeps growing as $\eta\to0$, even at a band edge or in a gap, where the number needed for $G_{00}$ saturates or stays bounded. In the gap $|\alpha_i|$ falls as $e^{-\kappa N}$ with fixed $\kappa$, so the growth there is only $\log_2\ln(1/\eta)$.

For the chain inside its band a sharper estimate exists. When $e^{-2\kappa N}\ll1$, (\ref{alpha}) gives $|\alpha_i|/t\approx2\sin k\,e^{-\kappa N}$, so the relative error is about $(|\alpha_i|/t)^2/(2\sin k)$. At $i=10$ this is $(9.78\times10^{-3})^2/1.94=4.9\times10^{-5}$, in agreement with the table.

\section{Cost}

For $m$ orbitals per layer, one doubling takes a factorization, two solves with $m$ right-hand sides and four matrix products. This is about $\frac23m^3+4m^3+8m^3\approx13m^3$ complex operations, with storage for a few $m\times m$ matrices. Adding one layer at a time, $G\to(z-h-VGV^\dagger)^{-1}$ with $h_s$ in place of $h$ in the last step, is cheaper per step but inside a band needs $N\propto1/\eta$ steps. In the chain at $E=0.05$ hartree it takes 1848 layers for $\eta=10^{-3}$ hartree and 18\,476 for $10^{-4}$, against 11 and 15 doublings.

\section{Stability and failure modes}

\textbf{Zero broadening.} Inside a band $|\lambda|\to1$ as $\eta\to0$, and at $\eta=0$ the slab result (\ref{chain}) oscillates with $N$ without converging. On the sequence $N=2^i$ it can even sit at a wrong constant: at $E=0$ it vanishes for every even $N$, whereas $G_{00}\to-i/t$. There the broadening must be finite, and small compared with the spectral features of interest.

\textbf{Couplings that grow.} An increase of $\alpha_i$ is not by itself a fault. For small $\eta$, (\ref{alpha}) gives $|\alpha_i|\approx t\sin k/\sqrt{\sin^2Nk+\sinh^2\kappa N}$, which varies irregularly with $i$ while $\kappa N$ is below about 1. At $N=64$, $|\sin Nk|=0.447$ and $\sinh\kappa N=0.337$ give $|\alpha_i|/t=0.968/0.560=1.73$, the value in the table. A code should not stop because $\alpha_i$ has risen.

\textbf{A resonant eliminated level.} At the centre of the chain's band, $z=i\eta$, the first pivot is $i\eta$. With $a=t^2/\eta$, the first step gives $\alpha_1=-ia$ and $z-\varepsilon_1=i(2a+e)$, where $e=\eta$. This small $e$ is added to the large $2a$, so with unit roundoff $u$ its absolute error is of order $ua$. To see what this does, define $\Lambda$ by $z-\varepsilon_1=\alpha_1(\Lambda+\Lambda^{-1})$ with $|\Lambda|<1$. Then $\Lambda\approx-(1-\sqrt{e/a})$, and
\[
G_{00}^{-1}=z-\varepsilon^s_1-\alpha_1\Lambda=i(\eta+a)+ia\Lambda\approx i\sqrt{ea},
\]
which equals $it$ for $e=\eta$, as it should. An error in $e$ therefore passes to $G_{00}$ with relative size of order $ua/\eta=u(t/\eta)^2$. This is an order-of-magnitude estimate: with $u=1.1\times10^{-16}$ it gives $10^{-8}$ at $\eta=10^{-5}$ hartree and $10^{-4}$ at $10^{-7}$ hartree. The actual error scatters with $\eta$; for the four broadenings 1, 1.3, 1.7 and 1.9 times these values, the largest errors are $6\times10^{-9}$ and $2\times10^{-5}$. At $E=0.05$ hartree and the smaller broadenings the worst error is $4\times10^{-15}$.

The bound (\ref{stop}) assumes exact arithmetic and does not detect this loss. By (\ref{alpha}), a small pivot can also arise at a later level when $\cos Nk\approx0$ while $\kappa N\ll1$. Repeating the calculation at a slightly shifted energy is a practical check, provided the true change of $G_{00}$ over the shift $s$, of relative size $s/2t$ at the band centre, is smaller than the error to be detected. The numerical check printed below covers the slab identity, the complex-band limit, the counts and these rounding errors.

\section*{Calculated quantities}
\begin{verbatim}
Two-orbital model, E = 0.05, eta = 0.01 hartree
max deviation from explicit slabs, 1-64 layers: 2.7e-14 /hartree
deviation from complex-band result: 5.8e-15 /hartree
bulk deviation from k-sum: 1.4e-14 /hartree
channel velocities: 0.19394, 0.06569 hartree*layer
eta = 1e-4 hartree: smallest kappa 5.1563e-04 per layer
kappa from decimation error: 5.1563e-04 per layer
Chain: t = 0.1 hartree, delta = 1e-08, E_band = 0.05 hartree
sin k = 0.96825, |v| = 0.19365 hartree*layer
eta = 1e-3 hartree: kappa = 0.005164 per layer
step  layers  relative error  |alpha|/t
   5      32       1.654e+00  9.807e-01
   6      64       8.400e-01  1.731e+00
   7     128       6.159e-01  9.054e-01
   8     256       1.414e-01  4.867e-01
   9     512       9.737e-03  1.379e-01
  10    1024       4.918e-05  9.784e-03
  11    2048       1.255e-09  4.943e-05
surface density of states: 3.06615 /hartree = 0.112679 /eV
Doublings needed (x = unrounded prediction)
eta/hartree  band  x_band  edge  x_edge  gap
      1e-02     8    7.53     6    5.33    4
      1e-03    11   10.85     7    6.89    4
      1e-04    15   14.17     9    8.45    4
      1e-05    18   17.50    11   10.00    4
      1e-06    21   20.82    12   11.54    4
      1e-07    25   24.14    14   13.08    4
      1e-08    28   27.46    15   14.59    4
fitted band slope: 3.36 per decade; log2(10) = 3.32
edge, delta = 1e-3, eta = 1e-10, 1e-12, 1e-14 hartree: [10, 10, 10]
single-layer recursion, eta = 1e-03 hartree: 1848 layers
single-layer recursion, eta = 1e-04 hartree: 18476 layers
Dimerized chain: hoppings 0.05, 0.1 hartree
8-cell end-state energy: 2.9299e-04, formula 2.9297e-04 hartree
surface state, eta = 1e-03 hartree: 5 doublings, x = 4.29
surface state, eta = 1e-06 hartree: 5 doublings, x = 4.88
surface state, eta = 1e-09 hartree: 6 doublings, x = 5.30
Worst relative rounding error after 40 doublings, eta = 1 to 1.9 times
1e-5 hartree, E = 0: 6.0e-09
1e-7 hartree, E = 0: 2.1e-05
1e-7 hartree, E = 0.05 hartree: 3.6e-15
\end{verbatim}
